\section*{Carbon-13 Echo Modulation and Larmor Revivals of a Nitrogen-Vacancy Centre, part 2}

A nitrogen-vacancy (NV) centre has electron spin $S=1$ and lies near carbon-13 nuclei $k$ of spin $1/2$, in a field $B$ along its axis $z$. The question is when its Hahn echo $\pi/2$--$\tau$--$\pi$--$\tau$--$\pi/2$ (total free time $2\tau$) revives. Hamiltonians are divided by Planck's constant, so they are ordinary frequencies:
\begin{equation}
H=DS_z^2+\gamma_eBS_z+\sum_k\left[-\nu_LI_z+S_z(A_\parallel I_z+A_\perp I_x)\right]_k .
\label{H}
\end{equation}
Here $D$ is the zero-field splitting, $\gamma_e$ and $\gamma_n$ are gyromagnetic ratios, $\nu_L=\gamma_nB$ and $T=1/\nu_L$. The qubit is $|0\rangle$ and $|m\rangle$, $m=\pm1$; in $|0\rangle$ a nucleus has $h_0=-\nu_LI_z$.

The theorem assumes secular hyperfine coupling, non-interacting nuclei, instantaneous pulses and no other electron relaxation or dephasing. $P_0$ is the final population of $|0\rangle$.

(a) For unpolarised nuclei, $P_0=(1+L)/2$ with $L=\prod_kL_k$ and
\begin{equation}
L_k=1-2\left(\frac{A_\perp}{\nu_1}\right)^2\sin^2(\pi\nu_L\tau)\sin^2(\pi\nu_1\tau),
\label{Lk}
\end{equation}
\begin{equation}
\nu_1^2=(\nu_L-mA_\parallel)^2+A_\perp^2 .
\label{nu1}
\end{equation}

(b) If $\tau=nT$ with $n=1,2,\dots$, then $P_0=1$ for all couplings and every nuclear state $\rho$.

Lemma 2: let $U_j=c_j-is_j\,\mathbf n_j\cdot\boldsymbol\sigma$ ($j=0,1$) be one nucleus's propagators over $\tau$ in the two qubit levels, $V_0=U_1U_0$, $V_1=U_0U_1$ and $\mathbf q=s_0s_1\,\mathbf n_0\times\mathbf n_1$. Then
\begin{equation}
\tfrac12\mathrm{Tr}(V_0^\dagger V_1)=1-2|\mathbf q|^2 .
\label{trace}
\end{equation}

Second remark: nuclear polarisation leaves $P_0$ unchanged for a single nucleus; for several, it enters first at second order.

For short $\tau$,
\begin{equation}
L\simeq1-2\pi^4\nu_L^2\tau^4\sum_kA_{\perp,k}^2 .
\label{short}
\end{equation}
Near a revival, $\tau=nT+\delta$,
\begin{equation}
L\simeq1-\kappa_n\delta^2,\quad
\kappa_n=2\pi^2\sum_k\left(\frac{A_\perp\nu_L}{\nu_1}\right)_k^2
\sin^2(\pi\nu_{1,k}nT).
\label{kappa}
\end{equation}
If each nucleus contributes little, $L\simeq\exp(-\kappa_n\delta^2)$ for $\delta$ short compared with $T$ and $1/\nu_{1,k}$.

The qubit $\{+1,-1\}$ has no level free of hyperfine field, so it has no exact revival at $nT$ for general couplings.

\section{Worked example}

Consider an NV centre in diamond of natural isotopic composition, with $B=10.0$~mT and a carbon-13 fraction of 1.1\%. Then
\[
\nu_L=(10.7082~\mathrm{MHz/T})(0.0100~\mathrm T)=107.08~\mathrm{kHz},
\]
so $T=9.339~\mu$s. (The ratio uses a nuclear $g$ factor rounded to 1.4048; unrounded moments give 10.7078 to 10.7084~MHz/T and move $T$ by up to $4\times10^{-4}~\mu$s.) The first revival has $\tau=9.339~\mu$s and a total free time of $18.677~\mu$s.

The bath is one random filling of the diamond lattice, with lattice constant taken as 0.357~nm: 497 carbon-13 spins between 0.5 and 4.0~nm from the electron. The hyperfine coupling is that of point dipoles. At distance $r$ and angle $\theta$ from the axis,
\[
A_\parallel=\frac{K(3\cos^2\theta-1)}{r^3},\qquad
A_\perp=\frac{3K|\sin\theta\cos\theta|}{r^3},
\]
with $K=19.885$~kHz\,nm$^3$. The qubit uses $m=-1$.

The nucleus with the largest transverse coupling is at $r=0.668$~nm and has $A_\parallel=104.88$~kHz, $A_\perp=70.07$~kHz. Equation (\ref{nu1}) gives
\[
\nu_1=\sqrt{(107.08+104.88)^2+70.07^2}~\mathrm{kHz}\simeq223.2~\mathrm{kHz}.
\]
At $\tau=T/2=4.669~\mu$s the first sine squared is 1 and the second is 0.0176, so
\[
L_k=1-2(0.0985)(1)(0.0176)=0.9965 .
\]
The largest transverse coupling therefore does almost nothing here: $\nu_1\tau\simeq1.04$ is close to an integer. The whole bath nevertheless has $L=0.0085$: two other nuclei give factors of 0.124 and 0.429, and all the rest together give 0.159. Cutting the bath at 3~nm raises this value by about $10^{-4}$, and extending it to 6~nm lowers it by about $6\times10^{-5}$.

The bath signal is $L=0.959$ at $0.1T$, $0.352$ at $0.25T$, $0.156$ at $0.75T$ and $0.756$ at $0.9T$, and it returns to 1 at $T$, $2T$ and $10T$. The rise is not the mirror image of the first fall, as the quartic law (\ref{short}) and quadratic law (\ref{kappa}) imply. At $1.5T$, $L=-0.042$. A negative product needs a negative factor, which by (\ref{Lk}) requires a nucleus with $2(A_\perp/\nu_1)^2>1$. On a grid covering the middle 40\% of each of the first ten periods, $L$ does not exceed 0.389. The last digits depend on the lattice constant: with 0.3567~nm, $L$ is 0.0081 at $T/2$ and $-0.036$ at $1.5T$, and the bound is 0.380. They depend more on the point-dipole model. If the electron spin is shared equally among the three carbon sites next to the vacancy instead of sitting at the vacancy, the nucleus above has $A_\parallel=117$~kHz and $A_\perp=76$~kHz, $L$ becomes 0.276 at $0.25T$ and $+0.085$ at $1.5T$, and the width $1/\sqrt{\kappa_1}$ given below grows from 1.755 to about $1.96~\mu$s. The values depend most on the filling: over 25 other fillings $L$ at $T/2$ ranged from $-0.35$ to $0.52$.

For the first revival $\kappa_1=0.3246~\mu\mathrm s^{-2}$, so $1/\sqrt{\kappa_1}=1.755~\mu$s. At this distance after $T$ the signal is $L=0.354$, near the Gaussian estimate $e^{-1}=0.368$. This peak is a narrow one: over 25 other fillings $1/\sqrt{\kappa_1}$ ranged from 1.5 to 19~$\mu$s with a median of 3.5~$\mu$s, and a lattice constant of 0.3567~nm changes $\kappa_1$ to $0.3252~\mu\mathrm s^{-2}$. The estimate fails at higher field: at 30~mT the same bath has $1/\sqrt{\kappa_1}=0.81T$, and $L$ does not fall to $e^{-1}$ within half a period of the peak. With the same bath, field and interval $\tau=T$, the qubit $\{+1,-1\}$ has only $L=0.033$. At 50~mT this qubit shows approximate revivals: $L=0.48$ at $T/2$, $0.97$ at $T$ and $0.83$ at $2T$.

As a test of the pulse algebra, a three-level electron with the two nuclei of largest $A_\perp$ was propagated through the explicit sequence at five intervals. Its $P_0$ agreed with part (a) to $6\times10^{-13}$.

\section{Where the revival fails}
\label{limits}

\subsection{Tilted field}

Restore all hyperfine terms $S_iA_{ij}I_j$ and let the field have a small transverse part. Write $b_x=\gamma_eB_x$, $b_z=\gamma_eB_z$. The perturbation $V=b_xS_x+\sum_{ij}S_iA_{ij}I_j$ links $|0\rangle$ to $|\pm1\rangle$, which lie higher by $D\pm b_z$. Second-order perturbation theory adds to $h_0$
\[
-\sum_{\pm}\frac{\langle0|V|\pm1\rangle\langle\pm1|V|0\rangle}{D\pm b_z}.
\]
Consider the terms with one factor $b_x$. Since $\langle0|S_x|\pm1\rangle=1/\sqrt2$, the $S_x$ part of the hyperfine coupling contributes twice, each time with weight $1/2$. The matrix elements of $S_y$ are imaginary, so its two orderings cancel; $S_z$ does not link the levels. What remains is
\begin{align}
\Delta h_0&=-b_x\left(\frac1{D+b_z}+\frac1{D-b_z}\right)\sum_jA_{xj}I_j\notag\\
&=-\frac{2b_xD}{D^2-b_z^2}\sum_jA_{xj}I_j .
\label{tilt}
\end{align}
Each nucleus now precesses differently even in $|0\rangle$, and a common period is lost. The expansion needs $D-b_z$ large compared with $b_x$ and the couplings, and it diverges at $b_z=D$; for the bath of the example tilted by $1^\circ$, $L$ at $n=10$ is 0.9996 at 80~mT but 0.95 at 100~mT, where $10T$ no longer marks a peak ($L\simeq0.98$ a quarter period later). With $D=2870$~MHz and a tilt of $1^\circ$, diagonalisation of the full electron--nucleus Hamiltonian shows that the precession vector in $|0\rangle$ of the nucleus treated above gains an added vector of length 0.24~kHz (the frequency itself changes mainly by the component of this vector along the field); (\ref{tilt}) was tested against it to 3\%. For the bath, $L$ falls to 0.99997 at $n=1$ and 0.9982 at $n=10$. These values are for a tilt towards $[1\bar10]$, with $z$ along $[111]$; over four azimuths $90^\circ$ apart the added vector is 0.24--0.26~kHz long and $L$ at $n=10$ lies between 0.9966 and 0.9982. At a tilt of $5^\circ$, two azimuths give 0.95 and 0.93 at $n=10$. These are values at exactly $nT$, and part of the loss is a shift of the peak: at $5^\circ$ its top lies $0.02T$ and $0.01T$ later and reaches 0.965 and 0.934. All these values are products of one-nucleus factors. Without tilt that product loses only about $10^{-7}$ at $n=10$, but the same second-order terms also couple the nuclei to one another through the electron, and this raises the loss to about $9\times10^{-5}$.

\subsection{A carbon-13 nucleus in the first shell}

For a strong isotropic coupling $A$ in an axial field, the flip terms link $|0,\uparrow\rangle$ to $|{+1},\downarrow\rangle$ and $|0,\downarrow\rangle$ to $|{-1},\uparrow\rangle$, each with matrix element $A/\sqrt2$. Both upper states are lowered by $A/2$ through $AS_zI_z$. With $D'=D-A/2$, and the nuclear Zeeman energy neglected in the denominators, the two nuclear levels move by $-(A^2/2)/(D'+b_z)$ and $-(A^2/2)/(D'-b_z)$. Their difference adds to $h_0$
\begin{equation}
\frac{A^2}{2}\left(\frac1{D'-b_z}-\frac1{D'+b_z}\right)I_z=\frac{A^2b_z}{D'^2-b_z^2}I_z .
\end{equation}
For a rough first-shell size $A=130$~MHz, the added term is $+608$~kHz against the bare $-107$~kHz, so the nucleus precesses in $|0\rangle$ at about 500~kHz and in the opposite sense. The real first-shell tensor is anisotropic, so this gives only the order of magnitude. A purely isotropic coupling has $A_\perp=0$ and causes no modulation in the secular model. If the tensor is also anisotropic, the axes differ, Lemma 2 applies with the shifted frequency, and the factor need not return to 1 at $nT$. The shift grows as $A^2$, so weaker couplings can matter too: for a chosen tensor with principal values 13, 13 and 19~MHz and its axis $60^\circ$ from $z$, the nucleus precesses in $|0\rangle$ at 99~kHz and its factor near $10T$ falls to about 0.97. The theorem is thus a statement about centres without such strongly coupled nuclei. At this abundance, 39\% of centres have no carbon-13 within 0.5~nm, as assumed in the example. This radius is a choice, not a threshold: twelve more sites lie at 0.505~nm, the share drops to 34\% at 0.51~nm and 18\% at 0.6~nm, and a chosen tensor of 4, 4 and 5.5~MHz at $60^\circ$ still lowers its factor at $10T$ to 0.998.

\subsection{Comparison with implanted centres}

Suppose the centre of the example was made by nitrogen implantation and annealing and is held at room temperature. The effects left out of the theorem can then be estimated one by one. Real nuclei interact. Multiplying the echo overlaps of all carbon-13 pairs closer than 1~nm gives $L=0.9999$ at $n=1$ and $0.979$ at $n=10$; a cutoff of 3~nm lowers the second value by $3\times10^{-4}$, to $0.978$, and clusters of three spins or a bath extended to 6~nm move it by about $10^{-4}$. Two pairs make half of this loss, and over ten other fillings the value ranged from 0.94 to 0.99. Pulses are also finite. For the nucleus treated above alone, 50~ns $\pi$ pulses detuned by 2.2~MHz, a rough nitrogen-14 hyperfine shift, give $P_0=0.983$ at $n=1$. This loss is mainly a pulse error ($P_0=0.979$ with the nucleus decoupled) and it oscillates with the phase that the detuning accumulates over $\tau$: for detunings between 2.1 and 2.3~MHz, $P_0$ ranges from 0.95 to 0.997. This nucleus carries less than 1\% of $\kappa_1$; with the six nuclei that carry 93\% of it, $P_0$ is 0.9997 on resonance and 0.976 at $\pm2.2$~MHz, and an unpolarised nitrogen-14 driven on its central line averages the three cases to about 0.98. The host nitrogen nucleus is also subject to (\ref{tilt}). With rough couplings, ideal pulses and a tilt of $1^\circ$, nitrogen-14, held along the axis by its quadrupole splitting, lowers $L$ near $T$ by about $4\times10^{-5}$; nitrogen-15, which has no such splitting, modulates $L$ near $T$ by up to about 0.13. An electron relaxation time of roughly 5~ms gives $2T/T_1=0.004$. Thermal nuclear polarisation at 300~K is $9\times10^{-9}$, negligible by the second remark.

Implantation itself can matter more. Leftover nitrogen donors at a chosen density of $10^{16}$~cm$^{-3}$ couple to the electron at a scale of 0.52~kHz, which corresponds to a phase of 0.061~rad over $2T$ before refocusing. This is only a scale: averaged over random positions and orientations of static donor spins, the unrefocused coherence after $2T$ is about $e^{-0.15}$. The scale is proportional to density, so at $10^{18}$~cm$^{-3}$ it would be about 6~rad, with a decay exponent near 15, and the revival would then depend on how well the echo refocuses the donor field. The centre is taken to lie tens of nanometres deep; surface noise, residual implantation damage and contact hyperfine terms of the bath nuclei are not included. Noise of this kind lowers the revival peaks, whereas contact terms that stay within (\ref{H}) change the signal between the peaks and leave part (b) intact. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
field: 10.0 mT
temperature: 300 K
zero-field splitting D (rough): 2870 MHz
carbon-13 gyromagnetic ratio: 10.7082 MHz/T
bare Larmor frequency: 107.082 kHz
Larmor period = first revival tau: 9.3386 us
total free time at first revival: 18.6772 us
dipolar constant electron-C13: 19.885 kHz nm^3
lattice constant (rough): 0.357 nm
C13 abundance: 1.1 %
bath inner radius: 0.5 nm
bath outer radius: 4.0 nm
chance of no C13 inside inner radius: 0.391
C13 spins in bath: 497
qubit partner level m: -1
strongest nucleus: distance: 0.668 nm
strongest: A_par: 104.88 kHz
strongest: A_perp: 70.07 kHz
strongest: nu1: 223.25 kHz
strongest: (A_perp/nu1)^2: 0.0985
strongest: sin^2(pi nu1 tau), tau = T/2: 0.0176
strongest: L_k at tau = T/2: 0.9965
bath, tau/T = 0.10: tau = 0.934 us, L = 0.9589, P0 = 0.9795
bath, tau/T = 0.25: tau = 2.335 us, L = 0.3520, P0 = 0.6760
bath, tau/T = 0.50: tau = 4.669 us, L = 0.0085, P0 = 0.5042
bath, tau/T = 0.75: tau = 7.004 us, L = 0.1564, P0 = 0.5782
bath, tau/T = 0.90: tau = 8.405 us, L = 0.7562, P0 = 0.8781
bath, tau/T = 1.00: tau = 9.339 us, L = 1.0000, P0 = 1.0000
bath, tau/T = 1.50: tau = 14.008 us, L = -0.0419, P0 = 0.4791
bath, tau/T = 2.00: tau = 18.677 us, L = 1.0000, P0 = 1.0000
bath, tau/T = 10.00: tau = 93.386 us, L = 1.0000, P0 = 1.0000
largest L for tau/T within 0.3-0.7 of 10 periods: 0.3888
first revival curvature kappa_1: 0.3246 us^-2
revival width 1/sqrt(kappa_1): 1.755 us
L at T + that width: 0.3540
L at tau = T for qubit {+1,-1}: 0.0333
max error, pulse simulation against formula: 6.1e-13
max error, bath propagators against formula: 1.6e-15
L loss, nonsecular, no tilt, n=1: 1.8e-09
L loss, nonsecular, no tilt, n=10: 1.3e-07
L with 1 degree tilt, n=1: 0.99997
L with 1 degree tilt, n=10: 0.99824
strongest: m_s=0 shift at 1 degree: 0.2417 kHz
first-shell coupling (rough, isotropic): 130 MHz
its precession frequency in m_s=0: 499.2 kHz
L with C13-C13 pairs, n=1: 0.99986
L with C13-C13 pairs, n=10: 0.97867
electron-mediated C13-C13 scale: 4.26 Hz
pi pulse length: 50 ns
P0 at n=1, finite pulses, strongest nucleus: 1.0000
same with N14 detuning 2.2 MHz (rough): 0.9826
thermal C13 polarisation: 8.57e-09
2T/T1 for T1 = 5 ms (rough): 0.00374
donor coupling at 1e+16 cm^-3: 0.520 kHz
unrefocused donor phase over 2T: 0.0611 rad
L at T/2, bath cut at 3 nm and 4 nm: 0.00858, 0.00847
\end{verbatim}
